# What fraction of Si(001) bonds stays unsatisfied at an oxide interface?: verification in Python

```python
# Result under test: an ideal Si(001) surface has 4/a^2 broken bonds per area,
# so N_d = 1e12 cm^-2 single-bond defects leave fewer than 1 bond in 1000
# unsatisfied.
# a: cubic lattice constant; N_d: defects per area; f = N_d a^2 / 4: fraction.
# Lattice positions are in units of a/4; lengths in nm unless stated.
import math
import numpy as np
from scipy import constants as const
from scipy.stats import binom

a_nm = const.value("lattice parameter of silicon") * 1e9
per_cm2 = 1e14                      # 1 nm^-2 expressed in cm^-2
defects_cm2 = 1e12
limit = 1e-3

# ---------- explicit diamond crystal, periodic in x and y ----------
cells = 6
box = 4.0 * cells
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
crystal = np.array([site + 4 * np.array([i, j, k])
                    for i in range(cells) for j in range(cells)
                    for k in range(3) for site in basis], dtype=float)


def bond_table(atoms):
    """Bonded pairs found from distance alone, and height differences."""
    delta = atoms[None, :, :] - atoms[:, None, :]
    delta[:, :, :2] -= box * np.round(delta[:, :, :2] / box)
    dist2 = (delta ** 2).sum(axis=2)
    return (dist2 > 0.1) & (dist2 < 3.6), delta[:, :, 2]


def free_bonds(atoms):
    """Free bonds of each atom; the artificial bottom face is ignored."""
    bonded, _ = bond_table(atoms)
    free = 4 - bonded.sum(axis=1)
    free[atoms[:, 2] < 0.5] = 0
    return free


def missing_down(atoms):
    """Number of absent downward bonds above the bottom layer."""
    bonded, height = bond_table(atoms)
    down = (bonded & (height < -0.5)).sum(axis=1)
    return int((2 - down)[atoms[:, 2] > 0.5].sum())


area_nm2 = (cells * a_nm) ** 2
atom_density = 2 / a_nm ** 2 * per_cm2
bond_density = 4 / a_nm ** 2 * per_cm2

# Flat cuts at four successive layers
for top in (7, 8, 9, 10):
    slab = crystal[crystal[:, 2] < top + 0.5]
    free = free_bonds(slab)
    is_top = slab[:, 2] > top - 0.5
    assert np.all(free[is_top] == 2) and np.all(free[~is_top] == 0)
    counted_atoms = is_top.sum() / area_nm2 * per_cm2
    counted_bonds = free.sum() / area_nm2 * per_cm2
    assert abs(counted_atoms / atom_density - 1) < 1e-12
    assert abs(counted_bonds / bond_density - 1) < 1e-12
layer_atoms = int(is_top.sum())

# Supported random terraces over two layers
rng = np.random.default_rng(4)
full = crystal[crystal[:, 2] < 10.5]
keep = (full[:, 2] < 9.5) | (rng.random(len(full)) < 0.4)
rough = full[keep]
bonded, height = bond_table(rough)
has_upper = (bonded & (height > 0.5)).any(axis=1)
layer9 = np.abs(rough[:, 2] - 9) < 0.5
removable = layer9 & ~has_upper
assert removable.sum() > 0
terraced = rough[~removable]
terrace_free = int(free_bonds(terraced).sum())
assert missing_down(terraced) == 0
assert terrace_free == 2 * layer_atoms

# Overhangs: vacancies below a complete top layer
second = np.flatnonzero(np.abs(full[:, 2] - 9) < 0.5)
overhung = np.delete(full, rng.choice(second, 5, replace=False), axis=0)
absent = missing_down(overhung)
overhang_free = int(free_bonds(overhung).sum())
assert absent > 0
assert overhang_free == 2 * layer_atoms + 2 * absent

# Dimerized surface: top atoms move pairwise to the bulk bond length.
# Their back bonds stretch by about 5 %, which the distance cutoff still accepts.
dimer = crystal[crystal[:, 2] < 8.5].copy()
top_mask = dimer[:, 2] > 7.5
row = np.floor((dimer[:, 0] + dimer[:, 1]) / 4 + 1e-9).astype(int)
sign = np.where(row % 2 == 0, 1.0, -1.0)
shift = (math.sqrt(8) - math.sqrt(3)) / 2 / math.sqrt(2)
dimer[top_mask, 0] += sign[top_mask] * shift
dimer[top_mask, 1] += sign[top_mask] * shift
dimer_free = free_bonds(dimer)
assert np.all(dimer_free[top_mask] == 1)
assert np.all(dimer_free[~top_mask] == 0)
dimer_density = dimer_free.sum() / area_nm2 * per_cm2

# ---------- fraction and its margin ----------
fraction = defects_cm2 * a_nm ** 2 / (4 * per_cm2)
assert abs(fraction - defects_cm2 / counted_bonds) < 1e-14
assert fraction < limit
max_defects = limit * bond_density
per_atom = defects_cm2 / counted_atoms
per_dimer_bond = defects_cm2 / dimer_density
assert per_atom > limit and per_dimer_bond > limit

# ---------- density quoted per eV ----------
gap_eV = 1.12
levels_cm2 = 1e12 * gap_eV
fraction_one_level = levels_cm2 / bond_density
fraction_two_levels = fraction_one_level / 2
assert fraction_one_level < limit
max_dit = max_defects / gap_eV

# ---------- thermal expansion ----------
alpha, t_cold, t_hot = 4e-6, 296.0, 1273.0
stretch = 1 + alpha * (t_hot - t_cold)
fraction_hot = fraction * stretch ** 2
hot_bonds = free.sum() / (cells * a_nm * stretch) ** 2 * per_cm2
assert abs(fraction_hot * hot_bonds / defects_cm2 - 1) < 1e-12
assert fraction_hot < limit

# ---------- fluctuations in a small device ----------
side_nm = 20.0
mean_count = defects_cm2 / per_cm2 * side_nm ** 2
device_bonds = bond_density / per_cm2 * side_nm ** 2
threshold = math.floor(limit * device_bonds) + 1
poisson_tail = 1 - sum(math.exp(-mean_count) * mean_count ** n
                       / math.factorial(n) for n in range(threshold))
binomial_tail = binom.sf(threshold - 1, round(device_bonds), fraction)
# The Poisson limit differs from the binomial by order of the fraction.
assert abs(poisson_tail - binomial_tail) < 1e-3

# ---------- electrical size: one charge per defect ----------
eps_ox, eps_si, oxide_nm = 3.9, 11.7, 10.0
sheet = const.e * defects_cm2 * 1e4             # C/m^2
field = sheet / (eps_ox * const.epsilon_0)      # V/m
voltage_shift = field * oxide_nm * 1e-9


def silicon_drop(gate_voltage):
    """Potential drop in the last silicon interval, grounded far side."""
    n_ox, n_si = 20, 20
    step = oxide_nm * 1e-9 / n_ox
    eps = const.epsilon_0 * np.array([eps_ox] * n_ox + [eps_si] * n_si)
    size = n_ox + n_si + 1
    matrix, source = np.eye(size), np.zeros(size)
    source[0] = gate_voltage
    for i in range(1, size - 1):
        matrix[i, i - 1:i + 2] = [eps[i - 1], -eps[i - 1] - eps[i], eps[i]]
        matrix[i] /= const.epsilon_0
    source[n_ox] = -sheet * step / const.epsilon_0
    potential = np.linalg.solve(matrix, source)
    return potential[-2] - potential[-1]


drop0, drop1 = silicon_drop(0.0), silicon_drop(1.0)
flat_band_gate = -drop0 / (drop1 - drop0)
assert abs(flat_band_gate + voltage_shift) < 1e-8

# ---------- printed numbers ----------
print(f"Lattice constant a: {a_nm:.5f} nm")
print(f"Area of square cell face a^2: {a_nm**2:.5f} nm^2")
print(f"Surface atom density 2/a^2: {atom_density:.4e} cm^-2")
print(f"Broken-bond density 4/a^2: {bond_density:.4e} cm^-2")
print(f"Broken-bond density, lattice count: {counted_bonds:.4e} cm^-2")
print(f"Defect density N_d: {defects_cm2:.1e} cm^-2")
print(f"Unsatisfied fraction f: {fraction:.3e}")
print(f"One unsatisfied bond in: {1/fraction:.0f} bonds")
print(f"Largest N_d for f = 1/1000: {max_defects:.3e} cm^-2")
print(f"Margin (also max bonds per defect): {max_defects/defects_cm2:.3f}")
print(f"Defects per surface atom: {per_atom:.3e}")
print(f"Dimerized dangling-bond density: {dimer_density:.4e} cm^-2")
print(f"Defects per dimerized dangling bond: {per_dimer_bond:.3e}")
print(f"Test crystal, atoms per layer: {layer_atoms}")
print(f"Free bonds, supported terraces: {terrace_free}")
print(f"Missing downward bonds, overhang case: {absent}")
print(f"Free bonds, overhang case: {overhang_free}")
print(f"Silicon gap used: {gap_eV:.2f} eV")
print(f"Levels for gap-averaged D_it = 1e12 per cm^2 eV: {levels_cm2:.2e} cm^-2")
print(f"Fraction, one level per bond: {fraction_one_level:.3e}")
print(f"Fraction, two levels per bond: {fraction_two_levels:.3e}")
print(f"Largest mean D_it, one level: {max_dit:.3e} cm^-2 eV^-1")
print(f"Expansion coefficient used: {alpha:.1e} K^-1")
print(f"Temperatures: {t_cold:.0f} K and {t_hot:.0f} K")
print(f"Relative rise of f on heating: {100*(stretch**2-1):.2f} %")
print(f"Fraction at high temperature: {fraction_hot:.3e}")
print(f"Device side: {side_nm:.0f} nm")
print(f"Broken bonds of ideal surface in device: {device_bonds:.0f}")
print(f"Mean defects in device: {mean_count:.2f}")
print(f"Standard deviation of defects: {math.sqrt(mean_count):.2f}")
print(f"Defects needed to exceed 1/1000: {threshold}")
print(f"Chance to exceed, Poisson: {poisson_tail:.4f}")
print(f"Chance to exceed, binomial: {binomial_tail:.4f}")
print(f"Oxide thickness: {oxide_nm:.0f} nm")
print(f"Relative permittivities: oxide {eps_ox}, silicon {eps_si}")
print(f"Oxide field, one charge per defect: {field*1e-8:.3f} MV/cm")
print(f"Size of gate-voltage shift: {voltage_shift:.3f} V")
print(f"Flat-band gate voltage, positive sheet: {flat_band_gate:.3f} V")
print("success")
```

Printed output:

```
Lattice constant a: 0.54310 nm
Area of square cell face a^2: 0.29496 nm^2
Surface atom density 2/a^2: 6.7806e+14 cm^-2
Broken-bond density 4/a^2: 1.3561e+15 cm^-2
Broken-bond density, lattice count: 1.3561e+15 cm^-2
Defect density N_d: 1.0e+12 cm^-2
Unsatisfied fraction f: 7.374e-04
One unsatisfied bond in: 1356 bonds
Largest N_d for f = 1/1000: 1.356e+12 cm^-2
Margin (also max bonds per defect): 1.356
Defects per surface atom: 1.475e-03
Dimerized dangling-bond density: 6.7806e+14 cm^-2
Defects per dimerized dangling bond: 1.475e-03
Test crystal, atoms per layer: 72
Free bonds, supported terraces: 144
Missing downward bonds, overhang case: 10
Free bonds, overhang case: 164
Silicon gap used: 1.12 eV
Levels for gap-averaged D_it = 1e12 per cm^2 eV: 1.12e+12 cm^-2
Fraction, one level per bond: 8.259e-04
Fraction, two levels per bond: 4.129e-04
Largest mean D_it, one level: 1.211e+12 cm^-2 eV^-1
Expansion coefficient used: 4.0e-06 K^-1
Temperatures: 296 K and 1273 K
Relative rise of f on heating: 0.78 %
Fraction at high temperature: 7.432e-04
Device side: 20 nm
Broken bonds of ideal surface in device: 5424
Mean defects in device: 4.00
Standard deviation of defects: 2.00
Defects needed to exceed 1/1000: 6
Chance to exceed, Poisson: 0.2149
Chance to exceed, binomial: 0.2148
Oxide thickness: 10 nm
Relative permittivities: oxide 3.9, silicon 11.7
Oxide field, one charge per defect: 0.464 MV/cm
Size of gate-voltage shift: 0.464 V
Flat-band gate voltage, positive sheet: -0.464 V
success
```
